# A failing check and its repair

Subject: Drift and Diffusion of a Proton in a Biased Resist Bake.

```python
"""Proton drift and diffusion during a post-exposure bake.

Result under test: a tracer proton in a uniform internal field E has
    mean displacement  d = E D t / V_T,   V_T = k T / e,
    axial RMS spread   s = sqrt(2 D t)  about that mean.
D is diffusivity, t bake time, T temperature. Lengths are in nm, times in s,
potentials in V. The tracer result neglects walls and the field of other ions.
With mobile protons of density n and fixed anions, the interior field decays
with tau = eps / (e n mu), where mu = D / V_T and external charge is fixed.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.stats import norm

# Inputs of the exercise
diffusivity = 1.0          # nm^2/s
temperature = 383.0        # K
field = 1.0e-3             # V/nm, equal to 1 MV/m
bake_time = 60.0           # s

# Rough typical values used to size neglected effects
film = 50.0                # nm
permittivity = 3.0         # relative
acid_density = 0.05        # 1/nm^3
hop_length = 1.0           # nm
activation = 1.0           # eV
breakdown = 0.3            # V/nm

thermal_voltage = const.k * temperature / const.e
mobility = diffusivity / thermal_voltage
velocity = mobility * field
drift = velocity * bake_time
spread = np.sqrt(2 * diffusivity * bake_time)
ratio = drift / spread
upfield_fraction = norm.cdf(-ratio)
equal_field = thermal_voltage * np.sqrt(2 / (diffusivity * bake_time))
total_rms = np.hypot(drift, spread)


def hopping_matrix(sites, spacing, local_field):
    """Master equation with detailed balance and reflecting ends."""
    x = local_field * spacing / (2 * thermal_voltage)
    right = diffusivity / spacing**2 * np.exp(x)
    left = diffusivity / spacing**2 * np.exp(-x)
    matrix = np.zeros((sites, sites))
    for i in range(sites - 1):
        matrix[i + 1, i] += right
        matrix[i, i] -= right
        matrix[i, i + 1] += left
        matrix[i + 1, i + 1] -= left
    return matrix


def free_hopping(local_field):
    """Mean, standard deviation and up-field fraction far from walls."""
    sites, centre = 401, 200
    start = np.zeros(sites)
    start[centre] = 1.0
    final = expm(hopping_matrix(sites, hop_length, local_field)
                 * bake_time) @ start
    position = (np.arange(sites) - centre) * hop_length
    mean = final @ position
    deviation = np.sqrt(final @ (position - mean)**2)
    behind = final[:centre].sum() + final[centre] / 2
    return mean, deviation, behind


# Hopping uses detailed balance with evenly split bias, not the mobility.
hop_mean, hop_spread, hop_behind = free_hopping(field)
assert abs(hop_mean / drift - 1) < 1e-4      # finite hop correction
assert abs(hop_spread / spread - 1) < 1e-4   # finite hop correction
assert abs(hop_behind - upfield_fraction) < 1e-3
assert abs(np.hypot(hop_mean, hop_spread) / total_rms - 1) < 1e-4
equal_mean, equal_spread, _ = free_hopping(equal_field)
assert abs(equal_mean / equal_spread - 1) < 3e-3  # finite hop correction


def hop_enhancement(local_field):
    x = local_field * hop_length / (2 * thermal_voltage)
    return np.sinh(x) / x


strong_field = 20 * field
strong_mean, _, _ = free_hopping(strong_field)
strong_linear = mobility * strong_field * bake_time
assert abs(strong_mean / strong_linear
           - hop_enhancement(strong_field)) < 1e-6

# Symbolic substitution of the moving Gaussian in the transport equation
z, v = sp.symbols("z v", real=True)
t, d_sym = sp.symbols("t D", positive=True)
gaussian = (sp.exp(-(z - v * t)**2 / (4 * d_sym * t))
            / sp.sqrt(4 * sp.pi * d_sym * t))
residual = (sp.diff(gaussian, t) + v * sp.diff(gaussian, z)
            - d_sym * sp.diff(gaussian, z, 2))
assert sp.simplify(residual / gaussian) == 0

# Elementary charge divided by permittivity, in V nm
charge_over_eps = const.e / (const.epsilon_0 * permittivity) * 1e9


def relaxation_time(density):
    return 1 / (charge_over_eps * density * mobility)


def screened_drift(density):
    tau = relaxation_time(density)
    return velocity * tau * (-np.expm1(-bake_time / tau))


def simulated_screened_drift(density, width, cells):
    """Solve nonlinear transport and Gauss's law, with blocking walls."""
    h = width / cells

    def rate(_, state):
        excess = state[:-1]     # relative change of proton density
        local = (field + charge_over_eps * density * h
                 * np.cumsum(excess)[:-1])
        x = local * h / (2 * thermal_voltage)
        flux = diffusivity / h**2 * ((1 + excess[:-1]) * np.exp(x)
                                     - (1 + excess[1:]) * np.exp(-x))
        change = -np.diff(np.concatenate(([0.0], flux, [0.0])))
        return np.append(change, mobility * local[cells // 2 - 1])

    answer = solve_ivp(rate, (0, bake_time), np.zeros(cells + 1),
                       method="BDF", rtol=1e-7, atol=1e-10)
    assert answer.success
    return answer.y[-1, -1]


# Density at which screening removes one tenth of the tracer drift
density_limit = brentq(lambda n: screened_drift(n) / drift - 0.9,
                       1e-8, 1e-2, xtol=1e-14)
full_sim = simulated_screened_drift(acid_density, film, 100)
full_screened = screened_drift(acid_density)
assert abs(full_sim / full_screened - 1) < 2e-3
dilute_sim = simulated_screened_drift(density_limit, 200.0, 100)
assert abs(dilute_sim / (0.9 * drift) - 1) < 2e-3


def film_shifts(cells):
    """Mean shifts for a mid-film start and for a uniform start."""
    h = film / cells
    position = (np.arange(cells) + 0.5) * h - film / 2
    propagator = expm(hopping_matrix(cells, h, field) * bake_time)
    middle = np.zeros(cells)
    middle[cells // 2 - 1:cells // 2 + 1] = 0.5
    uniform = np.full(cells, 1 / cells)
    return np.array([position @ propagator @ middle,
                     position @ propagator @ uniform])


wall_shifts = film_shifts(100)
assert np.max(np.abs(wall_shifts - film_shifts(50))) < 0.01
assert np.all(wall_shifts < drift)

# Remaining size estimates
bjerrum = charge_over_eps / (4 * np.pi * thermal_voltage)
spacing = acid_density**(-1 / 3)
hotter = temperature + 1
d_factor = np.exp(activation * const.e / const.k
                  * (1 / temperature - 1 / hotter))
drift_change = 100 * (d_factor * temperature / hotter - 1)
spread_change = 100 * (np.sqrt(d_factor) - 1)

# The rounded values named in the exercise
assert round(drift, 1) == 1.8
assert round(spread) == 11

print(f"Diffusivity: {diffusivity:.1f} nm^2/s")
print(f"Temperature: {temperature:.0f} K")
print(f"Internal field: {field * 1e3:.1f} MV/m")
print(f"Internal field: {field:.4f} V/nm")
print(f"Bake time: {bake_time:.0f} s")
print(f"Thermal voltage kT/e: {thermal_voltage:.5f} V")
print(f"Mobility: {mobility:.3f} nm^2/(V s)")
print(f"Drift velocity: {velocity:.5f} nm/s")
print(f"Drift: {drift:.3f} nm")
print(f"Axial variance 2Dt: {spread**2:.1f} nm^2")
print(f"Axial RMS spread: {spread:.3f} nm")
print(f"Drift / spread: {ratio:.4f}")
print(f"RMS displacement from start: {total_rms:.3f} nm")
print(f"Fraction ending up-field: {upfield_fraction:.4f}")
print(f"Field for drift = spread: {equal_field * 1e3:.3f} MV/m")
print(f"Hopping simulation, drift: {hop_mean:.3f} nm")
print(f"Hopping simulation, spread: {hop_spread:.3f} nm")
print(f"Hopping simulation, up-field: {hop_behind:.4f}")
print(f"Film thickness: {film:.0f} nm")
print(f"Relative permittivity: {permittivity:.1f}")
print(f"Acid density: {acid_density:.3f} 1/nm^3")
print(f"Field relaxation, all acid free: "
      f"{relaxation_time(acid_density):.4f} s")
print(f"Screened drift, formula: {full_screened:.5f} nm")
print(f"Screened drift, simulation: {full_sim:.5f} nm")
print(f"Unscreened / screened drift: {drift / full_screened:.0f}")
print(f"Free density for 10% loss by screening: {density_limit:.3e} 1/nm^3")
print(f"That density / acid density: "
      f"{density_limit / acid_density:.2e}")
print(f"Drift at that density, simulation: {dilute_sim:.3f} nm")
print(f"Bjerrum length: {bjerrum:.2f} nm")
print(f"Mean acid spacing: {spacing:.2f} nm")
print(f"Ion attraction at that spacing: {bjerrum / spacing:.2f} kT")
print(f"Mean shift with walls, mid start: {wall_shifts[0]:.3f} nm")
print(f"Mean shift with walls, uniform start: {wall_shifts[1]:.3f} nm")
print(f"Activation energy: {activation:.1f} eV")
print(f"Drift change for +1 K: {drift_change:.2f} %")
print(f"Spread change for +1 K: {spread_change:.2f} %")
print(f"Hop length: {hop_length:.1f} nm")
print(f"Hopping drift correction: "
      f"{100 * (hop_enhancement(field) - 1):.4f} %")
print(f"Rough breakdown field: {breakdown * 1e3:.0f} MV/m")
print(f"Field / breakdown field: {field / breakdown:.4f}")
print(f"Initial voltage across film: {field * film:.3f} V")
print("OK")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 138, in <module>
    full_sim = simulated_screened_drift(acid_density, film, 100)
               ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
  File "check.py", line 131, in simulated_screened_drift
    assert answer.success
AssertionError
```

The author's reading of the failure: The fault lies in the program's stiff solver setup, not in the screening formula. The solver estimated its Jacobian with state steps of about 1e-18, starting from zero excess density; these vanish when added to 1 in the flux, so the diffusion terms were lost and the implicit steps could not be relied on to converge. The simulation now supplies the exact Jacobian, and the flux is rewritten algebraically so that small density changes are not lost to rounding. The model, the tested quantities and all tolerances are unchanged.

The change:

```diff
@@ -114,20 +114,48 @@
 
 def simulated_screened_drift(density, width, cells):
-    """Solve nonlinear transport and Gauss's law, with blocking walls."""
+    """Solve nonlinear transport and Gauss's law, with blocking walls.
+
+    The state holds the relative excess density of each cell, followed by
+    the displacement of a tracer carried by the mid-film field.
+    """
     h = width / cells
+    hop_rate = diffusivity / h**2
+    cell_field = charge_over_eps * density * h   # field per unit excess
+    faces = np.arange(cells - 1)
+    middle = cells // 2 - 1
+    charge_to_left = np.tri(cells - 1, cells)    # cells left of each face
+
+    def face_values(excess):
+        local = field + cell_field * np.cumsum(excess)[:-1]
+        return local, local * h / (2 * thermal_voltage)
 
     def rate(_, state):
-        excess = state[:-1]     # relative change of proton density
-        local = (field + charge_over_eps * density * h
-                 * np.cumsum(excess)[:-1])
-        x = local * h / (2 * thermal_voltage)
-        flux = diffusivity / h**2 * ((1 + excess[:-1]) * np.exp(x)
-                                     - (1 + excess[1:]) * np.exp(-x))
+        excess = state[:-1]
+        local, x = face_values(excess)
+        flux = hop_rate * (2 * np.sinh(x) + excess[:-1] * np.exp(x)
+                           - excess[1:] * np.exp(-x))
         change = -np.diff(np.concatenate(([0.0], flux, [0.0])))
-        return np.append(change, mobility * local[cells // 2 - 1])
+        return np.append(change, mobility * local[middle])
+
+    def jacobian(_, state):
+        excess = state[:-1]
+        _, x = face_values(excess)
+        field_response = ((1 + excess[:-1]) * np.exp(x)
+                          + (1 + excess[1:]) * np.exp(-x))
+        field_response *= cell_field * h / (2 * thermal_voltage)
+        flux_slope = field_response[:, None] * charge_to_left
+        flux_slope[faces, faces] += np.exp(x)
+        flux_slope[faces, faces + 1] -= np.exp(-x)
+        flux_slope *= hop_rate
+        result = np.zeros((cells + 1, cells + 1))
+        result[:cells - 1, :cells] -= flux_slope
+        result[1:cells, :cells] += flux_slope
+        result[cells, :cells] = (mobility * cell_field
+                                 * charge_to_left[middle])
+        return result
 
     answer = solve_ivp(rate, (0, bake_time), np.zeros(cells + 1),
-                       method="BDF", rtol=1e-7, atol=1e-10)
-    assert answer.success
+                       method="BDF", jac=jacobian, rtol=1e-7, atol=1e-10)
+    assert answer.success, answer.message
     return answer.y[-1, -1]
 
```

After the repair:

```
Diffusivity: 1.0 nm^2/s
Temperature: 383 K
Internal field: 1.0 MV/m
Internal field: 0.0010 V/nm
Bake time: 60 s
Thermal voltage kT/e: 0.03300 V
Mobility: 30.299 nm^2/(V s)
Drift velocity: 0.03030 nm/s
Drift: 1.818 nm
Axial variance 2Dt: 120.0 nm^2
Axial RMS spread: 10.954 nm
Drift / spread: 0.1660
RMS displacement from start: 11.104 nm
Fraction ending up-field: 0.4341
Field for drift = spread: 6.026 MV/m
Hopping simulation, drift: 1.818 nm
Hopping simulation, spread: 10.955 nm
Hopping simulation, up-field: 0.4342
Film thickness: 50 nm
Relative permittivity: 3.0
Acid density: 0.050 1/nm^3
Field relaxation, all acid free: 0.1094 s
Screened drift, formula: 0.00332 nm
Screened drift, simulation: 0.00332 nm
Unscreened / screened drift: 548
Free density for 10% loss by screening: 1.957e-05 1/nm^3
That density / acid density: 3.91e-04
Drift at that density, simulation: 1.636 nm
Bjerrum length: 14.54 nm
Mean acid spacing: 2.71 nm
Ion attraction at that spacing: 5.36 kT
Mean shift with walls, mid start: 1.743 nm
Mean shift with walls, uniform start: 1.393 nm
Activation energy: 1.0 eV
Drift change for +1 K: 7.93 %
Spread change for +1 K: 4.02 %
Hop length: 1.0 nm
Hopping drift correction: 0.0038 %
Rough breakdown field: 300 MV/m
Field / breakdown field: 0.0033
Initial voltage across film: 0.050 V
OK
```
